# Two touching conducting spheres in an axial field: a numerical check

```python
"""
Two equal conducting spheres in an axial field E (Gaussian units).
Result under test: the touching pair has polarizability 4 zeta(3) a^3, i.e.
beta = 2 zeta(3) per sphere in units of a^3, with charge zeta(2) E a^2 passed
between the spheres; coupled neutral dipoles give only beta = 4/3.
Symbols: a radius, s surface gap, beta polarizability per sphere / a^3,
g charge on one sphere / (E a^2) at equal potentials,
C charge on one sphere / (a V) when the spheres are held at +V and -V.
Lengths in the general tests are in units of a, and E = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import gammaln, zeta

ZETA2, ZETA3 = zeta(2), zeta(3)


def multipole_system(gap, lmax):
    """Boundary conditions for the odd solution; unknowns are the multipoles
    of the upper sphere about its own centre (charge, dipole, ...)."""
    d = 2.0 + gap
    l = np.arange(lmax + 1)
    total = l[:, None] + l[None, :]
    log_k = (gammaln(total + 1) - gammaln(l + 1)[:, None]
             - gammaln(l + 1)[None, :] - (total + 1) * np.log(d))
    matrix = np.eye(lmax + 1) - (-1.0) ** total * np.exp(log_k)
    drive = np.zeros(lmax + 1)
    drive[0], drive[1] = d / 2, 1.0
    return matrix, drive


def solve_pair(gap, lmax):
    """Connected beta, g, C, neutral beta, and potential of neutral sphere."""
    m, b = multipole_system(gap, lmax)
    unit = np.zeros(lmax + 1)
    unit[0] = 1.0
    sol = np.linalg.solve(m, np.column_stack([b, unit]))
    neutral = np.linalg.solve(m[1:, 1:], b[1:])
    v_neutral = m[0, 1:] @ neutral - b[0]
    return b @ sol[:, 0], sol[0, 0], sol[0, 1], neutral[0], v_neutral


def capacitance_series(gap):
    mu = np.arccosh(1 + gap / 2)
    n = np.arange(1, int(40 / mu) + 2)
    return np.sinh(mu) * np.sum(1 / np.sinh(n * mu))


def capacitance_small_gap(gap):
    return 0.5 * np.log(4 / gap) + np.euler_gamma


def beta_neutral_small_gap(gap):
    return 2 * ZETA3 - ZETA2 ** 2 / capacitance_small_gap(gap)


# --- touching spheres: multipole solution against the zeta values
m, b = multipole_system(0.0, 80)
x = np.linalg.solve(m, b)
beta_touch, charge_touch, own_dipole = b @ x, x[0], x[1]
assert abs(beta_touch - 2 * ZETA3) < 1e-7
assert abs(charge_touch - ZETA2) < 1e-6
assert abs(own_dipole - (2 * ZETA3 - ZETA2)) < 1e-6
assert np.linalg.eigvalsh(m)[0] > 0

# --- image charges and dipoles must make the sphere surface equipotential
n = np.arange(1, 20001)
worst_potential = 0.0
for theta in np.linspace(0.0, 2.5, 11):
    z, rho = 1 + np.cos(theta), np.sin(theta)
    up, down = z - 1 / n, z + 1 / n
    r_up, r_down = np.hypot(rho, up), np.hypot(rho, down)
    phi = -z + np.sum((1 / r_up - 1 / r_down) / n ** 2
                      + (up / r_up ** 3 + down / r_down ** 3) / n ** 3)
    worst_potential = max(worst_potential, abs(phi))
assert worst_potential < 1e-7      # truncated image tail is about 1e-8

# --- truncations: lower bounds that rise with multipole order
connected, neutral = {}, {}
for lmax in (1, 2, 3, 5, 10, 30, 100, 800):
    res = solve_pair(0.0, lmax)
    connected[lmax], neutral[lmax] = res[0], res[3]
assert abs(neutral[1] - 4 / 3) < 1e-12
assert abs(connected[1] - 12 / 5) < 1e-12
for table in (connected, neutral):
    values = np.array(list(table.values()))
    assert np.all(np.diff(values) > -1e-9)
    assert np.all(values < 2 * ZETA3 + 1e-9)
m1, b1 = multipole_system(0.0, 1)
q_model, p_model = np.linalg.solve(m1, b1)
assert abs(q_model - 8 / 5) < 1e-12 and abs(p_model - 4 / 5) < 1e-12

# --- finite gap: capacitance, reciprocity and logarithmic law
for gap, lmax in ((1e-1, 150), (1e-2, 400), (1e-3, 900)):
    bc, g, cap, bn, v = solve_pair(gap, lmax)
    assert abs(cap - capacitance_series(gap)) < 1e-6
    assert abs(bn - (bc - g ** 2 / capacitance_series(gap))) < 1e-6
    assert abs(v + g / capacitance_series(gap)) < 1e-6
    if gap < 0.05:                 # neglected terms are of order gap
        assert abs(bn - beta_neutral_small_gap(gap)) < 5 * gap

# --- resistive bridge: complex multipole solution against one Debye step
bc, g, cap, bn, v = solve_pair(0.1, 150)
for omega_r in (0.1, 0.7, 5.0):
    mz, bz = multipole_system(0.1, 150)
    mz = mz.astype(complex)
    mz[0, 0] -= 0.5j * omega_r     # sphere potential = i omega R q / 2
    direct = bz @ np.linalg.solve(mz, bz)
    omega_tau = omega_r * capacitance_series(0.1) / 2
    debye = bc - (bc - bn) * (1 - 1 / (1 - 1j * omega_tau))
    assert abs(direct - debye) < 1e-7

# --- worked example: metal-filled silicone, rough typical parameters
a_nm, gap_nm, eps_host = 1.0e4, 10.0, 2.7
field_mvcm, freq, temp = 1.0e-4, 1.0e3, 300.0
barrier_ev, breakdown_mvcm, fraction = 3.0, 0.2, 0.01
screening_nm = 0.06
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # e^2 in eV nm
hbar_evs = sc.hbar / sc.e
field = field_mvcm * 0.1                              # V/nm
omega = 2 * np.pi * freq
gap = gap_nm / a_nm
bc, g, cap, bn, v = solve_pair(gap, 900)
cutoff_shift = abs(bn - solve_pair(gap, 600)[3])
assert cutoff_shift < 1e-6
gap_voltage = 2 * abs(v) * field * a_nm
gap_field = gap_voltage / gap_nm * 10                 # MV/cm
amplification = gap_field / field_mvcm
electrons = eps_host * ZETA2 * a_nm ** 2 * field / e2


def moment(beta):
    """Half of the pair's dipole moment, in e um."""
    return eps_host * beta * a_nm ** 3 * field / e2 / 1000


tau_quantum = np.pi * hbar_evs / e2 * eps_host * cap * a_nm / 2
r_limit = 2 / (omega * 4 * np.pi * sc.epsilon_0 * eps_host
               * cap * a_nm * 1e-9)
noise = np.sqrt(sc.k * temp / sc.e * eps_host * cap * a_nm / (2 * e2))
screened_gap = (gap_nm + 2 * eps_host * screening_nm) / a_nm
screen_shift = beta_neutral_small_gap(screened_gap) \
    - beta_neutral_small_gap(gap)

# --- direct tunnelling through the curved gap: rectangular barrier,
# free-electron mass, no image-force lowering, no thermal emission
kappa = np.sqrt(2 * sc.m_e * barrier_ev * sc.e) / sc.hbar * 1e-9


def tunnel_omega_tau(s_nm):
    conductance = (e2 / (2 * np.pi * hbar_evs) * a_nm / (4 * s_nm)
                   * np.exp(-2 * kappa * s_nm))       # nm/s
    return omega * eps_host * capacitance_small_gap(s_nm / a_nm) \
        * a_nm / (2 * conductance)


s_cross = brentq(lambda s: np.log(tunnel_omega_tau(s)), 0.3, 5.0)
nodes, weights = np.polynomial.legendre.leggauss(200)
rho, w_rho = 100 * (nodes + 1), 100 * weights          # 0 to 200 nm
k, w_k = 15 * (nodes + 1), 15 * weights                # 0 to 30 per nm
local_gap = s_cross + 2 * (a_nm - np.sqrt(a_nm ** 2 - rho ** 2))
exponent = -2 * (local_gap[:, None] * np.sqrt(kappa ** 2 + k ** 2)
                 - s_cross * kappa)
channels = (2 * np.pi * rho * w_rho) @ np.exp(exponent) \
    @ (k * w_k / (2 * np.pi))
assert abs(channels / (a_nm / (8 * s_cross)) - 1) < 1e-3
beta_cross = beta_neutral_small_gap(s_cross / a_nm)
volt_cross = 2 * ZETA2 * field * a_nm / capacitance_small_gap(s_cross / a_nm)

print("TOUCHING SPHERES (beta = polarizability per sphere / a^3)")
print(f"beta, coupled neutral dipoles: {neutral[1]:.6f}")
print(f"beta, 2 zeta(3): {2*ZETA3:.6f}; multipoles to 80: {beta_touch:.6f}")
print(f"ratio of 2 zeta(3) to dipole value: {2*ZETA3/neutral[1]:.4f}")
print(f"charge / (E a^2): {charge_touch:.6f}; zeta(2): {ZETA2:.6f}")
print(f"own-centre dipole / (E a^3): {own_dipole:.6f}")
print(f"share of beta from transferred charge: {ZETA2/(2*ZETA3):.4f}")
print(f"charge+dipole model: q={q_model:.4f}, p={p_model:.4f}, "
      f"beta={connected[1]:.4f}")
print(f"its shortfall from 2 zeta(3): {100*(1-connected[1]/2/ZETA3):.3f} %")
print(f"largest surface potential of images / (E a): {worst_potential:.1e}")
print("highest multipole, beta connected, beta neutral:")
for lmax in connected:
    print(f"  {lmax:4d}  {connected[lmax]:.6f}  {neutral[lmax]:.6f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"radius {a_nm/1000:.0f} um, gap {gap_nm:.0f} nm, "
      f"host permittivity {eps_host}")
print(f"field {field_mvcm:.1e} MV/cm, frequency {freq/1000:.0f} kHz, "
      f"temperature {temp:.0f} K")
print(f"barrier {barrier_ev} eV, host breakdown {breakdown_mvcm} MV/cm")
print(f"filler fraction {fraction}, screening length {screening_nm} nm")
print("EXAMPLE RESULTS")
print(f"g at this gap: {g:.5f}; C at this gap: {cap:.5f}")
print(f"C from small-gap law: {capacitance_small_gap(gap):.5f}")
print(f"beta bridged: {bc:.5f}; beta neutral: {bn:.5f}")
print(f"beta neutral, small-gap law: {beta_neutral_small_gap(gap):.5f}")
print(f"cutoff shift of beta neutral, 600 to 900: {cutoff_shift:.1e}")
print(f"half-pair moment, coupled dipoles: {moment(4/3):.4e} e um")
print(f"half-pair moment, neutral at gap: {moment(bn):.4e} e um")
print(f"half-pair moment, touching: {moment(2*ZETA3):.4e} e um")
print(f"electrons transferred at contact: {electrons:.0f}")
print(f"permittivity rise, dipoles: {300*fraction*4/3:.2f} %")
print(f"permittivity rise, neutral at gap: {300*fraction*bn:.2f} %")
print(f"permittivity rise, touching: {300*fraction*2*ZETA3:.2f} %")
print("NEGLECTED EFFECTS")
print(f"gap voltage {gap_voltage:.4f} V, mean gap field {gap_field:.4f} MV/cm")
print(f"gap field / applied field: {amplification:.1f}")
print(f"applied field at breakdown: {breakdown_mvcm/amplification:.2e} MV/cm")
print(f"bridge of one conductance quantum: tau = {tau_quantum*1e12:.1f} ps")
print(f"bridge resistance for omega tau = 1: {r_limit/1e9:.1f} Gohm")
print(f"decay constant kappa: {kappa:.3f} 1/nm")
print(f"log10(omega tau) for rectangular-barrier tunnelling at the example gap: "
      f"{np.log10(tunnel_omega_tau(gap_nm)):.1f}")
print(f"gap where rectangular-barrier tunnelling gives omega tau = 1: {s_cross:.3f} nm")
print(f"beta neutral there: {beta_cross:.4f}; voltage: {volt_cross:.4f} V")
print(f"thermal charge noise of bridged pair: {noise:.1f} electrons rms")
print(f"shift of beta neutral by metal screening at the example gap: {screen_shift:.4f}")
print(f"local-field correction, touching: {100*fraction*2*ZETA3:.2f} %")
print("all tests passed")
```

It prints:

```
TOUCHING SPHERES (beta = polarizability per sphere / a^3)
beta, coupled neutral dipoles: 1.333333
beta, 2 zeta(3): 2.404114; multipoles to 80: 2.404114
ratio of 2 zeta(3) to dipole value: 1.8031
charge / (E a^2): 1.644934; zeta(2): 1.644934
own-centre dipole / (E a^3): 0.759180
share of beta from transferred charge: 0.6842
charge+dipole model: q=1.6000, p=0.8000, beta=2.4000
its shortfall from 2 zeta(3): 0.171 %
largest surface potential of images / (E a): 4.0e-09
highest multipole, beta connected, beta neutral:
     1  2.400000  1.333333
     2  2.403670  1.414966
     3  2.404083  1.481806
     5  2.404113  1.574511
    10  2.404114  1.690017
    30  2.404114  1.832270
   100  2.404114  1.941582
   800  2.404114  2.060266
EXAMPLE INPUTS (rough typical values)
radius 10 um, gap 10 nm, host permittivity 2.7
field 1.0e-04 MV/cm, frequency 1 kHz, temperature 300 K
barrier 3.0 eV, host breakdown 0.2 MV/cm
filler fraction 0.01, screening length 0.06 nm
EXAMPLE RESULTS
g at this gap: 1.64540; C at this gap: 4.72508
C from small-gap law: 4.72424
beta bridged: 2.40548; beta neutral: 1.83251
beta neutral, small-gap law: 1.83136
cutoff shift of beta neutral, 600 to 900: 2.2e-16
half-pair moment, coupled dipoles: 2.5001e+04 e um
half-pair moment, neutral at gap: 3.4360e+04 e um
half-pair moment, touching: 4.5078e+04 e um
electrons transferred at contact: 3084
permittivity rise, dipoles: 4.00 %
permittivity rise, neutral at gap: 5.50 %
permittivity rise, touching: 7.21 %
NEGLECTED EFFECTS
gap voltage 0.0696 V, mean gap field 0.0696 MV/cm
gap field / applied field: 696.5
applied field at breakdown: 2.87e-04 MV/cm
bridge of one conductance quantum: tau = 91.6 ps
bridge resistance for omega tau = 1: 22.4 Gohm
decay constant kappa: 8.874 1/nm
log10(omega tau) for rectangular-barrier tunnelling at the example gap: 68.7
gap where rectangular-barrier tunnelling gives omega tau = 1: 1.190 nm
beta neutral there: 1.9367; voltage: 0.0568 V
thermal charge noise of bridged pair: 33.8 electrons rms
shift of beta neutral by metal screening at the example gap: -0.0019
local-field correction, touching: 2.40 %
all tests passed
```
